# How Large Is the Ring-Torsion Frequency of Ferrocene?

## The question

Ferrocene, a volatile iron precursor for vapour deposition, holds its metal atom between two parallel five-membered carbon rings. One ring can turn against the other over a barrier of 3.8 kJ/mol, and the reduced moment of inertia for this motion is 57 amu Å². What is the harmonic wavenumber of the torsion, how does it scale with these two inputs, and how far can it be trusted for a molecule in warm vapour?

## The answer

### The potential and the moving mass

Take an isolated molecule with rigid, coaxial rings and the metal on their common axis, and let the torsion be uncoupled from all other vibrations. Let \(\phi\) be the angle of one ring relative to the other, measured from a minimum. Turning one ring by 72° restores the structure, so the potential has period \(2\pi/5\). The simplest such function with a minimum at \(\phi=0\) is

\[
V(\phi)=\frac{V_5}{2}\,(1-\cos 5\phi).
\]

It runs from 0 at the minimum to \(V_5\) at \(\phi=36^\circ\). Thus \(V_5\) is the full barrier, while the amplitude of the cosine is half of it. Whether the minimum is the eclipsed or the staggered form does not affect the frequency.

Let the rings have moments \(I_1,I_2\) about the axis and angles \(\phi_1,\phi_2\), with \(\phi=\phi_1-\phi_2\). If the molecule as a whole does not spin about the axis, \(I_1\dot\phi_1+I_2\dot\phi_2=0\). Together with \(\dot\phi=\dot\phi_1-\dot\phi_2\) this gives

\[
\dot\phi_1=\frac{I_2}{I_1+I_2}\dot\phi,\qquad
\dot\phi_2=-\frac{I_1}{I_1+I_2}\dot\phi .
\]

The kinetic energy is then

\[
T=\frac12\,\frac{I_1I_2^2+I_2I_1^2}{(I_1+I_2)^2}\,\dot\phi^2
=\frac12 I\dot\phi^2,\qquad I=\frac{I_1I_2}{I_1+I_2}.
\]

For equal rings, \(I\) is half the moment of one ring. The metal, lying on the axis, contributes nothing.

The size of the given moment can be checked from rough bond lengths, 1.43 Å for C–C and 1.08 Å for C–H. A regular pentagon of side \(d\) has its corners at radius \(d/(2\sin 36^\circ)\), which puts the carbons at 1.216 Å and the hydrogens at 2.296 Å. One ring then has

\[
5\,(m_{\rm C}r_{\rm C}^2+m_{\rm H}r_{\rm H}^2)=115.4\ \text{amu Å}^2,
\]

and half of this is 57.7 amu Å², about 1 % above the given value.

### The harmonic wavenumber

For small angles \(1-\cos5\phi\approx 25\phi^2/2\), so

\[
V\approx\frac{25V_5}{4}\phi^2=\frac12\kappa\phi^2,\qquad \kappa=\frac{25V_5}{2}.
\]

The equation of motion \(I\ddot\phi=-\kappa\phi\) gives

\[
\omega=\sqrt{\frac{\kappa}{I}}=5\sqrt{\frac{V_5}{2I}},\qquad
\tilde\nu=\frac{\omega}{2\pi c}.
\]

The barrier must be taken per molecule. Dividing 3.8 kJ/mol by Avogadro's number gives \(V_5=6.310\times10^{-21}\) J, and the moment is \(I=9.465\times10^{-46}\) kg m². Hence

\[
\kappa=12.5\times6.310\times10^{-21}=7.888\times10^{-20}\ \text{J/rad}^2,
\]

\[
\omega=\sqrt{\frac{7.888\times10^{-20}}{9.465\times10^{-46}}}=9.129\times10^{12}\ \text{rad/s},
\qquad \tilde\nu=48.5\ \text{cm}^{-1}.
\]

The torsion therefore lies near 48 cm⁻¹, or 6.0 meV. Putting the moment of one ring in place of the reduced moment would divide this by \(\sqrt2\) and give 34 cm⁻¹.

### How it scales

Since \(\tilde\nu\propto\sqrt{V_5/I}\), small relative changes obey

\[
\frac{\delta\tilde\nu}{\tilde\nu}=\frac12\frac{\delta V_5}{V_5}-\frac12\frac{\delta I}{I}.
\]

At fixed moment, a barrier 10 % lower or higher gives 46.0 or 50.8 cm⁻¹. The 10 % is only an illustration: barriers of 2.5 and 5.1 kJ/mol, roughly the error bar of the gas-phase electron-diffraction estimate, give 39 and 56 cm⁻¹. At fixed barrier, the moment from the rough geometry gives 48.2 cm⁻¹. Equal relative errors in the two inputs count equally; the moment has the advantage that it can be checked from bond lengths, as above.

The shape of the potential matters too. Symmetry also allows a term \((V_{10}/2)(1-\cos10\phi)\). It vanishes at both 0 and 36°, so it leaves the energy difference between them unchanged. The slope of the full potential is

\[
V'(\phi)=5\sin5\phi\left(\frac{V_5}{2}+2V_{10}\cos5\phi\right),
\]

and for \(|V_{10}|<V_5/4\) the bracket has no zero, so these two angles remain the minimum and the top. The curvature at the minimum does change:

\[
\kappa=\frac{25V_5}{2}+\frac{100V_{10}}{2}=\frac{25}{2}(V_5+4V_{10}).
\]

The second term enters with four times its weight, because curvature grows as the square of the number of wells. With \(V_{10}=\pm0.05\,V_5\), a size chosen only for illustration, and the barrier held fixed, the wavenumber becomes about 53 or 43 cm⁻¹. A barrier height and a moment of inertia together fix the harmonic frequency once the shape of the potential is known or assumed.

### From curvature to level spacing

The harmonic wavenumber describes the bottom of the well. The spacing of the quantum levels is smaller, since a cosine well opens out towards its top. Define \(B=\hbar^2/2I\), which is 0.2957 cm⁻¹ when energies are quoted as wavenumbers; the barrier in the same unit is 317.7 cm⁻¹. Then \(1/(2I)=B/\hbar^2\), and

\[
\hbar\omega=5\sqrt{V_5B}.
\]

The next term of the potential is \(-(625V_5/48)\phi^4\). Its average in the harmonic state \(v\) follows from \(\phi=\sqrt{\hbar/2I\omega}\,(a+a^\dagger)\). Acting twice with \(a+a^\dagger\) on state \(v\) gives components \(\sqrt{v(v-1)}\), \(2v+1\) and \(\sqrt{(v+1)(v+2)}\) on states \(v-2\), \(v\) and \(v+2\). The sum of their squares is

\[
\langle(a+a^\dagger)^4\rangle=6v^2+6v+3 .
\]

The prefactor is \((\hbar/2I\omega)^2=(B/\hbar\omega)^2=B/(25V_5)\). The first-order shift is therefore

\[
\Delta E_v=-\frac{625V_5}{48}\cdot\frac{B}{25V_5}\cdot3(2v^2+2v+1)
=-\frac{25B}{16}(2v^2+2v+1).
\]

Between \(v=0\) and \(v=1\) the last bracket rises from 1 to 5, so the spacing becomes

\[
E_1-E_0\approx\hbar\omega-\frac{25B}{4}=48.46-1.85=46.61\ \text{cm}^{-1}.
\]

Relative to \(\hbar\omega\) the correction is \(\tfrac54\sqrt{B/V_5}\), here 3.8 %. It shrinks as the barrier or the moment grows.

To go beyond this order, the one-dimensional Hamiltonian can be diagonalized in the functions \(e^{im\phi}\). Its diagonal elements are \(Bm^2+V_5/2\), and elements \(-V_5/4\) connect \(m\) with \(m\pm5\). This gives 46.54 cm⁻¹ for the first spacing, and, the matrix splitting into five blocks by the remainder of \(m\) on division by 5, enlarging the block with \(m\) a multiple of 5 from 17 to 51 functions (\(|m|\le40\) to \(|m|\le125\)) moves it by about \(10^{-6}\) cm⁻¹. The next spacings are 44.5, 42.3, 39.8 and about 37.1 cm⁻¹; the last runs from 37.0 to 37.1 cm⁻¹ across the blocks, because tunnelling has already spread the level \(v=5\) over about 0.08 cm⁻¹. They fall faster than the constant step of 1.85 cm⁻¹ that the quartic term gives at first order.

Tunnelling between the five wells spreads each level into a narrow band. The widths are about \(3\times10^{-9}\) cm⁻¹ for \(v=0\) and \(3\times10^{-7}\) cm⁻¹ for \(v=1\), negligible here.

The opposite limit shows where the harmonic estimate fails altogether. As \(V_5\to0\) the formula sends the frequency to zero, whereas the true levels become those of a free rotor, \(Bm^2\). A well can hold a harmonic ladder if \(\hbar\omega\ll V_5\), that is, \(5\sqrt{V_5B}\ll V_5\) or \(V_5\gg25B\). Here \(25B\) is 7.4 cm⁻¹, and the barrier is about 43 times larger.

### Warm vapour

Take a source at 350 K, a rough typical temperature for subliming ferrocene. The thermal energy \(k_BT\) is 243 cm⁻¹, five times the torsional quantum, and the barrier is 1.31 \(k_BT\).

In the ground state the harmonic mean-square angle is \(\hbar/(2I\omega)=B/\hbar\omega\), an rms swing of 4.5°. At 350 K, equipartition gives \(\langle\phi^2\rangle=k_BT/\kappa\) and an rms swing of 14.2°. The curvature of the potential, proportional to \(\cos5\phi\), has dropped to zero at 18°. The parabola lies 14 % above the cosine potential at 14.2° and 23 % above it at 18°. A Boltzmann average over one cosine well gives a larger rms angle, 16.6°.

The slowing at large swing can be estimated classically. With \(\theta=5\phi\) the equation of motion is that of a pendulum, \(\ddot\theta=-\omega^2\sin\theta\). Insert \(\theta=\theta_0\cos\omega't\) into \(\sin\theta\approx\theta-\theta^3/6\), and keep the part of \(\cos^3\) that oscillates at \(\omega'\), which is \(\tfrac34\cos\omega't\). Then

\[
\omega'^2\approx\omega^2\left(1-\frac{\theta_0^2}{8}\right),\qquad
\omega'\approx\omega\left(1-\frac{\theta_0^2}{16}\right).
\]

A swing of 15° means \(\theta_0=75^\circ=1.309\) rad, and the estimate is \(0.893\times48.46=43.3\) cm⁻¹. Integrating the full equation of motion also gives 43.3 cm⁻¹. This amplitude holds only about half of \(k_BT\); a molecule with torsional energy \(k_BT\) swings out to 24° and oscillates at about 35 cm⁻¹.

Some molecules are not confined to a well at all. Giving each computed state its Boltzmann factor, and the same nuclear-spin weight to all, places about a quarter of the population above the barrier.

For vapour pressures and reaction equilibria the quantity that counts is the partition function. Classically, the momentum integral gives \(\sqrt{2\pi Ik_BT}\), and the angular integral over the full circle gives \(2\pi e^{-x}I_0(x)\), where \(x=V_5/2k_BT\) and \(I_0\) is the modified Bessel function. Dividing by \(h\) and using \(I/\hbar^2=1/(2B)\),

\[
Z=\sqrt{\frac{\pi k_BT}{B}}\;e^{-x}I_0(x).
\]

Five classical harmonic wells would give \(5k_BT/\hbar\omega=k_BT/\sqrt{V_5B}\). The ratio of the two is

\[
\frac{Z}{Z_{\rm harm}}=\sqrt{\frac{\pi V_5}{k_BT}}\,e^{-x}I_0(x)=\sqrt{2\pi x}\;e^{-x}I_0(x),
\]

in which the moment of inertia has dropped out. For a high barrier the ratio tends to \(1+1/(8x)\), and the harmonic model slightly undercounts the states. For \(x\to0\) it tends to zero, and the harmonic model overcounts, since its angle may grow without limit while a real ring has one full circle to explore.

At 350 K, \(x\) is about 0.65. The quantum sums are 29.3 for the hindered rotor and 25.1 for five harmonic wells, a ratio of 1.17. The harmonic free energy is too high by \(RT\ln1.17\), about 0.46 kJ/mol.

### Beside the real molecule

The barrier is an input here and has not been derived; the moment agrees to about 1 % with the ring geometry for the rough bond lengths used. The harmonic wavenumber also rests on the assumption of a single cosine: a second term of 5 % of the barrier would shift it by about 5 cm⁻¹ either way, but the actual size of that term in ferrocene has not been determined here. Ring tilt, coupling to other low vibrations and coupling to overall rotation are left out and have not been sized. In a crystal or on a growing film, neighbours add their own forces, and both the fivefold potential and its barrier may change.

Nor should one expect a simple infrared line at this position. Two equal coaxial rings twisted by any angle keep the fivefold axis, which forbids a dipole across it, and twofold axes perpendicular to it, which forbid a dipole along it. Within this model the torsion produces no oscillating dipole. The figure of 48 cm⁻¹ is a sound measure of the stiffness at the bottom of the assumed well; for thermodynamics at source temperature the hindered-rotor sum is the better choice within this model. That sum covers all five equivalent wells, so it must be divided by 5 when it takes the place of the usual harmonic factor for a single well. The numerical output below lists the main values.

## Computed values

```
Barrier input: 3.8 kJ/mol
Reduced moment input: 57.0 amu A^2
Barrier per molecule: 6.3100e-21 J
Barrier as wavenumber: 317.7 cm^-1
Reduced moment in SI: 9.4651e-46 kg m^2
Torsional stiffness k: 7.8876e-20 J/rad^2
Angular frequency: 9.1287e+12 rad/s
HARMONIC WAVENUMBER: 48.46 cm^-1
Harmonic quantum: 6.01 meV
Rotational constant B: 0.2957 cm^-1
Wrong result with one ring's moment: 34.27 cm^-1
Rough C-C and C-H lengths: 1.43, 1.08 A
Carbon and hydrogen radii: 1.216, 2.296 A
One-ring moment from geometry: 115.4 amu A^2
Reduced moment from geometry: 57.7 amu A^2
Wavenumber with that moment: 48.16 cm^-1
Wavenumber, barrier times 0.9: 45.98 cm^-1
Wavenumber, barrier times 1.1: 50.83 cm^-1
Quartic correction to 0-1 spacing: -1.85 cm^-1
0-1 spacing, first-order formula: 46.61 cm^-1
0-1 spacing, diagonalization: 46.54 cm^-1
Quartic formula too high for level v=2 by: 0.36 cm^-1
Level spacing 0-1: 46.5 cm^-1
Level spacing 1-2: 44.5 cm^-1
Level spacing 2-3: 42.3 cm^-1
Level spacing 3-4: 39.8 cm^-1
Level spacing 4-5: 37.1 cm^-1
Basis shift of 0-1 spacing (17 to 51 functions): 1.2e-06 cm^-1
Tunnelling width, v=0: 3.1e-09 cm^-1
Tunnelling width, v=1: 3.0e-07 cm^-1
Harmonic wavenumber, V10/V5 = -0.05: 43.35 cm^-1
Harmonic wavenumber, V10/V5 = +0.05: 53.09 cm^-1
Classical wavenumber at 15 deg swing: 43.31 cm^-1
Source temperature (rough): 350 K
Thermal energy kT: 243.3 cm^-1
Barrier divided by kT: 1.31
Zero-point rms angle, harmonic: 4.48 deg
Thermal rms angle, harmonic: 14.2 deg
Thermal rms angle, cosine well: 16.6 deg
Inflection angle: 18.0 deg
States below barrier, all five wells: 41
Classical state count per well: 8.35
Population above barrier, quantum: 26.5 %
Population above barrier, classical: 25.8 %
Partition function, hindered quantum: 29.34
Partition function, hindered classical: 29.36
Partition function, five harmonic wells: 25.06
Relative basis shift of partition function: 4.4e-10
Harmonic free energy too high by: 0.46 kJ/mol
```
